**Finite-size error of the electron-gas momentum distribution**

For $N$ electrons in a cubic cell of side $L$, the long-range Jastrow function $u_q=4\pi/(\omega_pq^2)$ gives a size error of magnitude $Z\Delta/2$ on each side of the Fermi surface, averaged over directions of $\mathbf k$, with $\Delta=\alpha/(2\omega_pL)\propto N^{-1/3}$. Here $Z$ is the jump of the occupation, $\omega_p$ the plasma frequency and $\alpha=2.837$ the pure number that sets the integral-minus-sum difference for a simple-cubic lattice. The program asserts that the small-$q$ structure factor agrees with the Lindhard-based RPA response within 1%. It asserts that the kick law agrees within 3% with a determinant calculation for 114 electrons and one pair of Jastrow modes, at $r_s=4$ and 100. The coefficient is compared with the directly summed Bogoliubov depletion of a charged Bose gas. Lattice sums for a sharp Fermi sphere give the power $-0.339$ between $N=1000$ and 8000, and a smooth distribution gives $-1.000$. At $r_s=4$ and $N=54$ the leading law gives $\Delta=0.269$, while the full RPA-type Jastrow weight gives 0.210, which shows the size of the higher-order terms.

## Program and output

```python
"""Size error of the momentum distribution n(k) of the 3D electron gas.

Result under test: a Jastrow factor exp(-(1/2V) sum_q u_q |rho_q|^2) with
u_q -> 4 pi/(omega_p q^2) makes the jump of n(k) wrong by Z*Delta, and
n(k) on each side of the Fermi surface wrong by Z*Delta/2 in the average over
directions of k,
    Delta = alpha/(2 omega_p L)  ~  N^(-1/3),
in a periodic cube of side L with N electrons.  Z is the jump of n(k),
omega_p the plasma frequency, alpha the simple-cubic constant defined by
(integral - lattice sum without q=0) of 4 pi/q^2 = alpha/L.
For a profile n(k) that is smooth at every k, with no Fermi step, the error is
pi*Laplacian(n)/(3 omega_p V) ~ 1/N.
Atomic units inside; eV and angstrom in the printed example.
"""
import numpy as np
from scipy.integrate import quad
from scipy.special import jv, ive
from scipy.constants import physical_constants, angstrom

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_A = physical_constants["Bohr radius"][0] / angstrom
pi = np.pi


def gas(rs, N):
    """density, Fermi wave number, plasma frequency, box side"""
    n = 3 / (4 * pi * rs**3)
    return n, (3 * pi**2 * n)**(1 / 3), np.sqrt(4 * pi * n), (N / n)**(1 / 3)


# Shells of the simple-cubic lattice: squared radius and multiplicity
NMAX = 64
axis = np.arange(-NMAX, NMAX + 1)
square = (axis[:, None, None]**2 + axis[None, :, None]**2
          + axis[None, None, :]**2).ravel()
count = np.bincount(square)[:NMAX**2 + 1]
shell = np.nonzero(count)[0]
shell = shell[shell > 0]
multiplicity = count[shell]


def integral_minus_sum(f, L, breaks=()):
    """int d3q/(2pi)^3 f - (1/V) sum_{q != 0} f for a radial f(q)"""
    q1 = 2 * pi / L
    qc = q1 * NMAX
    edges = [0.0] + sorted(b for b in breaks if 0 < b < qc) + [qc]
    total = 0.0
    for lo, hi in zip(edges[:-1], edges[1:]):
        total += quad(lambda q: q * q * f(q) / (2 * pi**2), lo, hi,
                      limit=400, epsabs=1e-12, epsrel=1e-10)[0]
    return total - np.sum(multiplicity * f(q1 * np.sqrt(shell))) / L**3


# Lattice constant alpha, with a smooth cutoff whose q=0 term is restored
eta = 1 / (20 * pi)**2
alpha = integral_minus_sum(lambda q: 4 * pi * np.exp(-eta * q * q) / q**2,
                           1.0) + 4 * pi * eta
alpha_sphere = (2 / pi) * (6 * pi**2)**(1 / 3)
assert abs(alpha_sphere / alpha - 1) < 0.15


def delta_leading(rs, N):
    n, kf, wp, L = gas(rs, N)
    return alpha / (2 * wp * L)


# TEST 1: small-q structure factor from the Lindhard response
RS = 4.0
n, kf, wp, _ = gas(RS, 54)


def structure_factor_rpa(q):
    y, weight = np.polynomial.legendre.leggauss(80)
    omega = wp * (1 + y) / (1 - y)
    a = q / 2 + 1j * omega / q
    # integral of (kf^2 - x^2)/(x + a) over -kf < x < kf:
    # closed form for small |a|; for large |a| it would lose all digits
    # by cancellation, so the smooth even part is integrated directly
    closed = 2 * a * kf + (kf**2 - a**2) * (np.log(a + kf) - np.log(a - kf))
    x, wx = np.polynomial.legendre.leggauss(40)
    x, wx = kf * x[:, None], kf * wx[:, None]
    direct = np.sum(wx * (kf**2 - x**2) * a / (a**2 - x**2), axis=0)
    bracket = np.where(np.abs(a) > 4 * kf, direct.real, closed.real)
    chi0 = -(2 / q) * bracket / (4 * pi**2)
    chi = chi0 / (1 - 4 * pi / q**2 * chi0)
    return -np.sum(weight * 2 * wp / (1 - y)**2 * chi) / (pi * n)


q_small = 0.05 * kf
s_rpa = structure_factor_rpa(q_small)
s_plasmon = q_small**2 / (2 * wp)
assert abs(s_rpa / s_plasmon - 1) < 0.01

# TEST 2: one Jastrow mode pair on a 3D Fermi sea, evaluated exactly.
# The Gaussian is written as an average over one-body phase factors, and
# the determinants of the kicked Fermi seas are integrated numerically.
columns = {}
for ny in range(-2, 3):
    for nz in range(-2, 3):
        rest = 5 - ny * ny - nz * nz
        if rest >= 0:
            m = int(np.sqrt(rest))
            columns[m] = columns.get(m, 0) + 2      # two spins
N_SEA = sum((2 * m + 1) * c for m, c in columns.items())
NS0 = sum(columns.values())     # N*S0: electrons that q lifts out of the sea
TOP = max(columns)


def kick_matrix(f1, f2, dim):
    """plane-wave matrix of exp(i(f1 cos qx + f2 sin qx))"""
    order = np.arange(-dim + 1, dim)
    val = jv(order, np.hypot(f1, f2)) * np.exp(
        1j * order * (pi / 2 - np.arctan2(f2, f1)))
    i = np.arange(dim)
    return val[i[:, None] - i[None, :] + dim - 1]


def sea_overlap(d):
    out = 1.0
    for m, c in columns.items():
        out *= np.linalg.det(kick_matrix(d, 0.0, 2 * m + 1)).real**c
    return out


def exact_occupation(sigma2):
    """occupations along the longest column of the correlated sea"""
    pad = 12
    dim = 2 * (TOP + pad) + 1
    occupied = slice(pad, pad + 2 * TOP + 1)
    t, wt = np.polynomial.laguerre.laggauss(12)
    angles = 2 * pi * (np.arange(12) + 0.5) / 12
    rate = (1 / sigma2 + NS0) / 4
    top_sum, next_sum, norm = 0.0, 0.0, 0.0
    for td, wd in zip(t, wt):
        d = np.sqrt(td / rate)
        wd = wd * sea_overlap(d) * np.exp(NS0 * d * d / 4)
        for ts, ws in zip(t, wt):
            s = np.sqrt(sigma2 * ts)
            for th in angles:
                sx, sy = s * np.cos(th), s * np.sin(th)
                bra = kick_matrix(sx - d / 2, sy, dim)[:, occupied]
                ket = kick_matrix(sx + d / 2, sy, dim)[:, occupied]
                inner = np.linalg.solve(bra.conj().T @ ket, bra.conj().T)
                occ = np.sum(ket * inner.T, axis=1).real
                top_sum += wd * ws * occ[pad + 2 * TOP]
                next_sum += wd * ws * occ[pad + 2 * TOP + 1]
                norm += wd * ws
    return top_sum / norm, next_sum / norm


def log_norm(sigma2):
    return np.log(quad(lambda d: d * np.exp(-d * d / (4 * sigma2))
                       / (2 * sigma2) * sea_overlap(d), 0, 2.2,
                       epsabs=1e-13, epsrel=1e-10, limit=200)[0])


sea_rows = []
for rs in (4.0, 100.0):
    _, _, wps, Ls = gas(rs, N_SEA)
    u_over_v = 4 * pi / (wps * (2 * pi / Ls)**2) / Ls**3
    sigma2 = 2 * u_over_v
    ns_formula = 1 / (1 / NS0 + 2 * u_over_v)
    h = 0.01 * sigma2
    ns_exact = -(log_norm(sigma2 + h) - log_norm(sigma2 - h)) / (2 * h)
    assert abs(ns_exact / ns_formula - 1) < 0.03
    w = u_over_v**2 * ns_formula
    source = np.arange(-TOP, TOP + 1)
    loss_formula = 1 - np.sum(ive(TOP - source, 2 * w))
    gain_formula = np.sum(ive(TOP + 1 - source, 2 * w))
    top, above = exact_occupation(sigma2)
    assert abs((1 - top) / loss_formula - 1) < 0.03
    assert abs(above / gain_formula - 1) < 0.03
    sea_rows.append((rs, 1 - top, loss_formula, w / (u_over_v / 2)))

# TEST 3: coefficient and N-law against the Bogoliubov charged Bose gas
N_BOSE = 1000
_, _, _, L_bose = gas(RS, N_BOSE)


def bose_depletion(q):
    eps, nv = q * q / 2, 4 * pi * n / q**2
    energy = np.sqrt(eps**2 + 2 * eps * nv)
    return nv**2 / (2 * energy * (eps + nv + energy)) / n


bose_direct = integral_minus_sum(bose_depletion, L_bose)
bose_formula = delta_leading(RS, N_BOSE) - 1 / (2 * N_BOSE)
assert abs(bose_direct / bose_formula - 1) < 1e-3


# TEST 4: sharp Fermi surface (Z=1), averaged over directions of k
def surface_error(N, depth):
    """n_inf - n_N at k = kf - depth*(2 pi/L)"""
    L = gas(RS, N)[3]
    k = kf - depth * 2 * pi / L

    def flow(q):
        mu = np.clip((kf**2 - k**2 - q * q) / (2 * k * q), -1, 1)
        return 2 * pi / (wp * q * q) * np.exp(-(q / kf)**2) * (1 - mu) / 2
    return -integral_minus_sum(flow, L, (kf - k, kf + k))


edge_1000, edge_8000 = surface_error(1000, 0), surface_error(8000, 0)
edge_power = np.log(edge_8000 / edge_1000) / np.log(8)
assert abs(edge_power + 1 / 3) < 0.02
assert abs(edge_8000 / (-delta_leading(RS, 8000) / 2) - 1) < 0.05
depths = (0.0, 0.1, 0.25, 0.5, 1.0, 2.0)
profile = [surface_error(1000, p) / edge_1000 for p in depths]
assert abs(profile[-1]) < 0.15 and abs(profile[-2]) < 0.15


# TEST 5: smooth n(k) = exp(-k^2/kf^2), at a general k of length kf/2
def smooth_error(N):
    L = gas(RS, N)[3]
    q1 = 2 * pi / L
    m = int(np.ceil(5.5 * kf / q1))
    g = q1 * np.arange(-m, m + 1)
    kvec = 0.5 * kf * np.array([1, 2, 3]) / np.sqrt(14)
    X, Y, Zq = g[:, None, None], g[None, :, None], g[None, None, :]
    q2 = X**2 + Y**2 + Zq**2
    q2[m, m, m] = 1.0
    shifted = np.exp(-((X + kvec[0])**2 + (Y + kvec[1])**2
                       + (Zq + kvec[2])**2) / kf**2)
    nk = np.exp(-0.25)
    term = 2 * pi / (wp * q2) * np.exp(-q2 / kf**2) * (nk - shifted)
    term[m, m, m] = 0.0

    def radial(q):
        x = q / kf
        mean = np.exp(-0.25 - x * x) * np.sinh(x) / x
        return np.exp(-x * x) * (nk - mean) / (pi * wp)
    whole = quad(radial, 0, 6 * kf, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
    laplacian = (4 * 0.25 - 6) / kf**2 * nk
    return -(whole - term.sum() / L**3), pi * laplacian / (3 * wp * L**3)


smooth_1000, smooth_1000_formula = smooth_error(1000)
smooth_8000, smooth_8000_formula = smooth_error(8000)
smooth_power = np.log(smooth_8000 / smooth_1000) / np.log(8)
assert abs(smooth_1000 / smooth_1000_formula - 1) < 0.05
assert abs(smooth_8000 / smooth_8000_formula - 1) < 0.05
assert abs(smooth_power + 1) < 0.03


# Size of neglected terms: full RPA-type Jastrow weight n u^2 S
def full_weight(q):
    x = q / kf
    s0 = np.where(x < 2, 0.75 * x - x**3 / 16, 1.0)
    root = np.sqrt(1 / s0**2 + 4 * wp**2 / q**4)
    two_nu = 4 * wp**2 / q**4 / (root + 1 / s0)
    return two_nu**2 / root / (4 * n)


sizes = (54, 162, 1000, 8000)
full = [integral_minus_sum(full_weight, gas(RS, N)[3], (2 * kf,))
        for N in sizes]
lead = [delta_leading(RS, N) for N in sizes]
ratio = [f / l for f, l in zip(full, lead)]
next_term = 1 - 8 * kf / (3 * wp * gas(RS, 8000)[3])
assert abs(ratio[-1] - next_term) < 0.005
assert abs(ratio[-1] - 1) < abs(ratio[0] - 1)

print(f"r_s = {RS:.1f} (dimensionless)")
print(f"plasmon energy = {wp * HARTREE_EV:.3f} eV")
print(f"Fermi wave number = {kf / BOHR_A:.4f} 1/angstrom")
print(f"alpha, full lattice value = {alpha:.5f}")
print(f"alpha, equal-volume sphere estimate = {alpha_sphere:.4f}")
print(f"Delta*N^(1/3)/sqrt(r_s) = {lead[0] * 54**(1/3) / RS**0.5:.4f}")
print(f"S(q) at q=0.05 kF: RPA {s_rpa:.4e}, q^2/(2 omega_p) {s_plasmon:.4e}")
print(f"one-mode test: N = {N_SEA} electrons, N*S0 = {NS0}")
for rs, loss, formula, strong in sea_rows:
    print(f"  r_s={rs:.0f}: loss below surface, exact {loss:.5f}, "
          f"formula {formula:.5f}; w/(u/2V) = {strong:.3f}")
print(f"Bose gas N={N_BOSE}: direct {bose_direct:.6f}, "
      f"formula {bose_formula:.6f}")
print("leading law for the electron gas:")
for N, l in zip(sizes, lead):
    L = gas(RS, N)[3]
    print(f"  N={N}: L = {L * BOHR_A:.2f} angstrom, 2pi/L = "
          f"{2 * pi / L / BOHR_A:.4f} 1/angstrom, Delta = {l:.4f}")
    print(f"    n(k) error/Z = {l / 2:.4f}, Z_N/Z_inf - 1 = "
          f"{100 * np.expm1(l):.1f} %")
print("Delta with the full RPA-type Jastrow weight:")
for N, f, r in zip(sizes, full, ratio):
    print(f"  N={N}: Delta = {f:.4f}, ratio to leading law = {r:.3f}")
print(f"ratio at N=8000 from the next term alone = {next_term:.3f}")
print(f"N for leading Delta = 0.01: {(lead[0] / 0.01)**3 * 54:.2e}")
print(f"sharp surface, Z=1: n_inf-n_N = {edge_1000:.5f} (N=1000), "
      f"{edge_8000:.5f} (N=8000)")
print(f"  power of N at the surface = {edge_power:.3f}")
print("error at depth p below kF, relative to p=0 (N=1000):")
for p, value in zip(depths, profile):
    print(f"  p = {p:.2f} * 2pi/L: {value:.3f}")
print(f"smooth n(k), N=1000: direct {smooth_1000:.4e}, "
      f"formula {smooth_1000_formula:.4e}")
print(f"  power of N for the smooth profile = {smooth_power:.3f}")
print("all good")
```

Running it gives:

```
r_s = 4.0 (dimensionless)
plasmon energy = 5.891 eV
Fermi wave number = 0.9067 1/angstrom
alpha, full lattice value = 2.83730
alpha, equal-volume sphere estimate = 2.4814
Delta*N^(1/3)/sqrt(r_s) = 0.5081
S(q) at q=0.05 kF: RPA 1.3279e-03, q^2/(2 omega_p) 1.3290e-03
one-mode test: N = 114 electrons, N*S0 = 42
  r_s=4: loss below surface, exact 0.01827, formula 0.01825; w/(u/2V) = 0.798
  r_s=100: loss below surface, exact 0.09527, formula 0.09524; w/(u/2V) = 0.952
Bose gas N=1000: direct 0.101121, formula 0.101121
leading law for the electron gas:
  N=54: L = 12.90 angstrom, 2pi/L = 0.4872 1/angstrom, Delta = 0.2689
    n(k) error/Z = 0.1344, Z_N/Z_inf - 1 = 30.8 %
  N=162: L = 18.60 angstrom, 2pi/L = 0.3378 1/angstrom, Delta = 0.1864
    n(k) error/Z = 0.0932, Z_N/Z_inf - 1 = 20.5 %
  N=1000: L = 34.12 angstrom, 2pi/L = 0.1841 1/angstrom, Delta = 0.1016
    n(k) error/Z = 0.0508, Z_N/Z_inf - 1 = 10.7 %
  N=8000: L = 68.24 angstrom, 2pi/L = 0.0921 1/angstrom, Delta = 0.0508
    n(k) error/Z = 0.0254, Z_N/Z_inf - 1 = 5.2 %
Delta with the full RPA-type Jastrow weight:
  N=54: Delta = 0.2101, ratio to leading law = 0.781
  N=162: Delta = 0.1572, ratio to leading law = 0.843
  N=1000: Delta = 0.0927, ratio to leading law = 0.912
  N=8000: Delta = 0.0485, ratio to leading law = 0.955
ratio at N=8000 from the next term alone = 0.954
N for leading Delta = 0.01: 1.05e+06
sharp surface, Z=1: n_inf-n_N = -0.05221 (N=1000), -0.02579 (N=8000)
  power of N at the surface = -0.339
error at depth p below kF, relative to p=0 (N=1000):
  p = 0.00 * 2pi/L: 1.000
  p = 0.10 * 2pi/L: 0.587
  p = 0.25 * 2pi/L: 0.276
  p = 0.50 * 2pi/L: 0.022
  p = 1.00 * 2pi/L: 0.022
  p = 2.00 * 2pi/L: -0.008
smooth n(k), N=1000: direct -3.0518e-04, formula -3.0520e-04
  power of N for the smooth profile = -1.000
all good
```
